Composition fluctuations in a 5 nm cube of random Si0.7Ge0.3

**Problem**

A large crystal of Si0.7Ge0.3 has the diamond structure. Each site holds a Ge atom with probability x = 0.30 and a Si atom with probability 1 − x, independently of every other site. Imagine cubes of side L = 5.0 nm marked out at random positions in the crystal, with edges along the cubic axes.

(a) Find the standard deviation of the Ge fraction from cube to cube, in terms of x and the number of sites N.

(b) Show that it is about 0.6 atomic percent.

(c) What share of the cubes differ from the mean composition by more than 1 atomic percent?

(d) How much do the position of the cube and the choice of lattice constant matter?

(e) Estimate the corresponding fluctuation of a band edge and compare it with the thermal energy at 300 K.

Take the lattice constant 0.5431 nm for Si, assume 0.566 nm for Ge as a rough input for this exercise and not as a reference value, and interpolate linearly. For part (e), use a rough band-edge slope of 0.5 eV per unit of Ge fraction.

Here "atomic percent" means percentage points of composition. A fluctuation of 1 atomic percent takes a cube from 30 to 31 percent Ge. "Fluctuates by" refers to one standard deviation, which is a typical deviation and not a largest one.

**Hints**

1. Give each site a number s that equals 1 for Ge and 0 for Si. What is s²?

2. The Ge fraction is the average of these numbers. When the square of a sum is averaged, what does independence do to the products of different sites?

3. The cubic cell of the diamond structure contains eight atoms. Its volume gives the site density.

4. For part (c), the Ge count is a sum of many independent terms. Measure the 1 percent deviation in units of the standard deviation.

5. For part (d), ask first whether the mean composition depends on how many sites the cube happens to contain.

6. For part (e), treat a small change of composition as a small change along a straight line.

**Solution**

**(a) The standard deviation**

Let sᵢ = 1 if site i holds Ge and sᵢ = 0 if it holds Si. Its mean is

⟨sᵢ⟩ = 1·x + 0·(1 − x) = x.

Since 1² = 1 and 0² = 0, we have sᵢ² = sᵢ, so the mean square is also x. The variance of one site is therefore

Var(sᵢ) = ⟨sᵢ²⟩ − ⟨sᵢ⟩² = x − x² = x(1 − x).

For a cube with N sites, the Ge fraction is

X = (1/N) Σᵢ sᵢ.

Its mean is (1/N)·N·x = x. To find the spread, write the deviation of each site as dᵢ = sᵢ − x, so that ⟨dᵢ⟩ = 0 and

X − x = (1/N) Σᵢ dᵢ.

Squaring and averaging gives

Var(X) = (1/N²) [ Σᵢ ⟨dᵢ²⟩ + Σᵢ Σⱼ≠ᵢ ⟨dᵢdⱼ⟩ ].

The first sum has N equal terms, each x(1 − x). In the second sum, independence allows each average to be factored:

⟨dᵢdⱼ⟩ = ⟨dᵢ⟩⟨dⱼ⟩ = 0.

Hence

Var(X) = N x(1 − x)/N² = x(1 − x)/N,

and the standard deviation is

σ = √[x(1 − x)/N].

A cluster of two sites shows the same result by direct counting. The fraction X is 1 with probability x², ½ with probability 2x(1 − x), and 0 with probability (1 − x)². The variance is then

(1 − x)²x² + 2x(1 − x)(½ − x)² + x²(1 − x)²

= x(1 − x)[2x(1 − x) + 2(¼ − x + x²)]

= x(1 − x)[2x − 2x² + ½ − 2x + 2x²]

= x(1 − x)/2,

as the formula gives for N = 2.

The numerator x(1 − x) vanishes for pure Si and pure Ge, where there is nothing to fluctuate. It is largest at x = ½, where the occupation of a site is most uncertain. The factor 1/N expresses the averaging of independent deviations: their sum grows as √N, while the number of sites by which it is divided grows as N.

**(b) The number for a 5 nm cube**

The interpolated lattice constant is

a = 0.70 × 0.5431 nm + 0.30 × 0.566 nm = 0.5500 nm.

With eight atoms in each cell of volume a³ = 0.1663 nm³, the site density is

8/a³ = 48.09 nm⁻³,

where the unrounded volume has been used. The cube has volume L³ = 125 nm³, so its mean number of sites is

N = 8L³/a³ = 125 × 48.09 = 6011.

The single-site variance is

x(1 − x) = 0.30 × 0.70 = 0.210.

Therefore

σ = √(0.210/6011) = 0.00591 = 0.591 atomic percent,

which is about 0.6 atomic percent, as required.

The same result can be read in atoms. For a fixed number of sites N = 6011, the mean Ge count is xN = 1803, and its standard deviation is

Nσ = √[N x(1 − x)] = 35.5 atoms.

A typical cube thus has some 36 Ge atoms more or fewer than 30 percent of its own sites. The Ge counts themselves spread more widely from cube to cube, because the number of sites also changes with the position of the cube. Relative to the mean Ge content, the fluctuation is σ/x = 1.97 percent. This is a different measure from the 0.59 percentage points found above, because it is divided by the Ge fraction instead of referring to all atoms.

The formula can be compared with explicit lattices. In 8000 randomly placed cubes cut from randomly occupied diamond lattices, the standard deviation of the Ge fraction was 0.594 atomic percent. For nearly normal data, the relative sampling error of a standard deviation from n samples is about 1/√(2n), here 0.8 percent. The difference between 0.594 and 0.591 is smaller than that.

**(c) How often is a cube off by more than 1 percent?**

For fixed N, the Ge count follows the binomial distribution. Both expected counts, Nx for Ge and N(1 − x) for Si, are in the thousands, so the central limit theorem suggests a normal distribution with the mean and standard deviation already found.

A deviation of 1 atomic percent corresponds to

1/0.591 = 1.69 standard deviations.

The normal probability of a larger deviation, counting both signs, is

P(|X − x| > 0.01) = erfc[0.01/(σ√2)] = 0.091.

About 9 percent of the cubes therefore lie below 29 or above 31 percent Ge. Summing the binomial probabilities for N = 6011 also gives 9.1 percent. The share within one standard deviation is 68.2 percent from the binomial sum and 68.3 percent from the normal law.

These probabilities show why σ should not be read as a limit. Deviations larger than 0.6 atomic percent are common: they occur in roughly one cube out of three.

**(d) Cube position and lattice constant**

The boundary of the cube does not follow whole unit cells. If the cube is shifted, atomic planes enter at one face and leave at the opposite face at different moments, so the number of sites changes. Averaging over all shifts within one cell is equivalent to spreading the eight atoms of the cell uniformly over its volume. This is why the mean count is 8L³/a³ even though L/a is not an integer.

Among the 8000 sampled cubes, the count ranged from 5832 to 6346, with a mean of 6011. For each possible count N′ the mean Ge fraction is still x, because the cube is placed without regard to which atoms occupy the sites. A change in the number of sites therefore does not shift the mean composition. It changes only the variance about that mean, and averaging over positions gives

Var(X) = x(1 − x)⟨1/N′⟩.

Evaluated with the sampled counts, this gives σ = 0.591 atomic percent, the same to three digits as the result with the mean count. The site count varies by several percent, but positive and negative changes nearly cancel in the average of 1/N′.

The lattice constant enters through N = 8L³/a³. Substitution gives

σ = √[x(1 − x)a³/(8L³)],

so σ is proportional to a^(3/2) at fixed L and x. A 1 percent error in a changes σ by about 1.5 percent. Using the Si lattice constant throughout gives 0.580 atomic percent, and using the Ge value gives 0.617 atomic percent. Both round to 0.6, so the small departure of a real alloy from linear interpolation cannot decide the question as long as its lattice constant lies between those of the two elements.

This comparison also covers a thin layer grown on a (001) Si surface without relaxing. Its in-plane lattice constant is that of Si, so its in-plane strain e is negative. The free surface carries no normal stress, which in linear elasticity requires

C₁₁e_z + 2C₁₂e = 0, so e_z = −2(C₁₂/C₁₁)e.

The relative volume change to first order is

2e + e_z = 2e(1 − C₁₂/C₁₁).

For SiGe, C₁₂ is smaller than C₁₁, and the volume change is negative: the cell is smaller than in the relaxed alloy. It is nevertheless larger than the Si cell, because it has the same base and a greater height. The value of σ therefore lies between 0.580 and 0.591 atomic percent.

**(e) The band-edge fluctuation**

For a small composition change, the band edge E moves by

δE ≈ (dE/dx) δX.

Taking the standard deviation of both sides gives

σ_E = |dE/dx| σ = 0.5 eV × 0.00591 ≈ 3 meV,

where only one figure is kept because the slope is rough. At 300 K the thermal energy is k_BT = 25.85 meV, so

σ_E/(k_BT) ≈ 0.1.

In this estimate, the typical variation of the local band edge is roughly one tenth of the thermal energy. It assigns to each cube the band edge of a uniform crystal with that cube's mean composition. This is reasonable for a carrier that gives about equal weight to all sites of such a cube. If site i instead has weight wᵢ, with the weights adding up to 1, the factor 1/N in the variance is replaced by Σᵢ wᵢ². For the ground state of a box with hard walls at the faces of the cube, the weight follows a squared sine along each axis. This multiplies the standard deviation by (3/2)^(3/2) = 1.84 and gives about 5 meV, still well below the thermal energy. A carrier confined more tightly samples fewer atoms and sees a larger fluctuation.

The small ratio does not show that alloy scattering is weak. A scattering rate also depends on how the potential varies in space, on the wavelength of the carrier and on the density of final states. The number found here describes the potential averaged over one chosen volume and is not by itself a mobility.

**Comparison with a real channel**

SiGe with a Ge fraction of roughly 20 to 40 percent is used in p-type transistors, and structures with dimensions of 5 to 10 nm are relevant to modern devices. The composition and cube size used here are therefore in a realistic range. The band-edge slope is less definite: it differs between the conduction and valence bands and depends on strain, so the 3 meV result should be taken as an order of magnitude. For the valence band of SiGe strained on Si, which is the edge that matters in a p-type channel, the slope is nearer 0.8 eV. That value gives about 5 meV with equal weights and about 9 meV for the hard-wall ground state, roughly a third of the thermal energy. A real layer can also have a gradual change of mean composition along the growth direction or across the wafer, which is separate from the random fluctuation calculated here. The assumption on which the value of σ rests most directly is that neighbouring sites are independent. Variation 2 shows how far the number moves when nearest neighbours alone are correlated. Correlations over longer distances, such as extended clustering or ordering produced during growth, lie outside that estimate.

**Variation 1: a different cube size**

*How does the fluctuation change when the side is halved to 2.5 nm or doubled to 10 nm, with the composition and lattice constant held fixed?*

Since N is proportional to L³ and σ to N^(−1/2),

σ(L) = σ(5 nm) × (5 nm/L)^(3/2).

Halving the side multiplies σ by 2^(3/2) = 2.83, and doubling it divides σ by the same factor:

σ(2.5 nm) = 1.67 atomic percent,

σ(10 nm) = 0.209 atomic percent.

The factor can also be understood by dividing the 10 nm cube into eight cubes of side 5 nm. Its composition is, apart from small differences in site count, the average of eight independent compositions. The variance falls by a factor of 8 and the standard deviation by √8 = 2.83.

The surplus or deficit of Ge atoms, measured from the fraction x of the cube's own sites, behaves in the opposite way. Its standard deviation is Nσ = √[N x(1 − x)], which grows as L^(3/2). A larger cube typically has a larger surplus or deficit in this sense, but a smaller deviation in composition.

In the limit of large L, the fraction approaches x and the alloy appears uniform. In the opposite limit the continuum count 8L³/a³ loses its use. When L is comparable with the distance between atoms, the number of sites depends strongly on the position of the cube, and some cubes contain no atom at all, so their composition is undefined. The normal distribution fails as well, since a cube with very few sites has only a few possible compositions. For a given cluster of N independent sites, however, the variance x(1 − x)/N remains valid down to N = 1.

**Variation 2: neighbours that are not independent**

*Suppose that the probability of finding Ge on a site and Si on a given nearest neighbour is x(1 − x)(1 − α), while more distant pairs remain uncorrelated. For which values of α does the fluctuation in the 5 nm cube still round to 0.6 atomic percent?*

The random alloy has α = 0. Positive α means fewer unlike neighbours, or clustering; negative α means more unlike neighbours, or ordering.

If the first site holds Ge, its neighbour holds either Ge or Si. The two joint probabilities must therefore add up to x:

P(Ge,Ge) = x − x(1 − x)(1 − α) = x² + x(1 − x)α.

The product sᵢsⱼ equals 1 when both sites hold Ge and is zero otherwise, so ⟨sᵢsⱼ⟩ = P(Ge,Ge). The cross term that vanished in part (a) is now

⟨dᵢdⱼ⟩ = ⟨sᵢsⱼ⟩ − x² = x(1 − x)α.

Each site has four nearest neighbours, but some of them lie outside the cube. A bond has components of magnitude a/4 along the three cubic axes. Both of its ends lie inside when the first end lies in the overlap of the cube with a copy of the cube shifted by one bond vector. Averaged over cube positions, the fraction of neighbours inside is the overlap volume divided by the cube volume:

f = (L − a/4)³/L³ = [1 − a/(4L)]³ = (1 − 0.0275)³ = 0.920.

The double sum over i and j counts each pair in both orders and so contains 4fN neighbour terms. Hence

Var(X) = (1/N²)[N x(1 − x) + 4fN x(1 − x)α]

= [x(1 − x)/N](1 + 4fα),

where the small variation of N with cube position has been neglected. Clustering raises the fluctuation because a surplus Ge atom tends to bring another with it. Ordering lowers it because a surplus on one site tends to be compensated next door.

Let σ₀ = 0.591 atomic percent be the random value. Solving σ² = σ₀²(1 + 4fα) for α gives

α = [(σ/σ₀)² − 1]/(4f).

The limits of rounding are σ = 0.55 and 0.65 atomic percent. They correspond to

α = −0.036 and α = +0.057.

Between these values the answer still rounds to 0.6. As an illustration, α = −0.02 gives 0.569 atomic percent and α = +0.02 gives 0.612 atomic percent. A weak preference for like or unlike neighbours therefore changes the result by about 4 percent of its value, more than the spread in cube position does.

The formula was tested on an alloy in which each site of one sublattice copied one particular neighbour with probability 0.4. Averaged over the four neighbours, this gives α = 0.10. The formula predicts that the variance rises by a factor of 1.368; 8000 sampled cubes gave 1.386. The relative sampling error of a variance is about √(2/8000) = 1.6 percent, which covers the difference.

There is a limit to the assumption that more distant pairs are uncorrelated. In a very large crystal f approaches 1, and the variance of the total Ge count is proportional to 1 + 4α. The four neighbours of a site all belong to the other of the two sublattices, so the variance of the difference between the Ge counts on the two sublattices is proportional to 1 − 4α. Neither variance can be negative, so α must lie between −1/4 and +1/4. Outside this range, nearest-neighbour order must be accompanied by correlations at larger distances, and these must then be included in the double sum.

The main numerical values are collected in the numerical output.

Calculated quantities

```
Mean Ge fraction x: 0.30
Cube side L: 5.0 nm
Lattice constant of Si: 0.5431 nm
Lattice constant of Ge (rough input): 0.566 nm
Lattice constant of alloy: 0.5500 nm
Cell volume: 0.1663 nm^3
Cube volume: 125.0 nm^3
Site density: 48.09 per nm^3
Mean number of sites N: 6011
Single-site variance x(1-x): 0.210
Mean number of Ge atoms: 1803
Standard deviation of Ge count: 35.5 atoms
Sigma, formula: 0.591 atomic percent
Sigma, sampled lattices: 0.594 atomic percent
Number of sampled cubes: 8000
Relative fluctuation sigma/x: 1.97 percent
Share within one sigma, binomial: 68.2 percent
Share within one sigma, normal: 68.3 percent
Share off by >1 at.%, binomial: 9.1 percent
Share off by >1 at.%, normal: 9.1 percent
Sigma for a 2.5 nm cube: 1.672 atomic percent
Sigma for a 10.0 nm cube: 0.209 atomic percent
Mean site count, sampled cubes: 6011
Smallest sampled site count: 5832
Largest sampled site count: 6346
Sigma with position spread: 0.591 atomic percent
Sigma using a of Si: 0.580 atomic percent
Sigma using a of Ge: 0.617 atomic percent
Bond fraction inside, formula: 0.9198
Bond fraction inside, sampled: 0.9201
Order parameter alpha in test alloy: 0.10
Variance factor in test alloy, formula: 1.368
Variance factor in test alloy, sampled: 1.386
Sigma for alpha = -0.02: 0.569 atomic percent
Sigma for alpha = +0.02: 0.612 atomic percent
Alpha at which sigma is 0.55 at.%: -0.036
Alpha at which sigma is 0.65 at.%: +0.057
Band-edge slope (rough input): 0.5 eV per unit x
Band-edge fluctuation: 2.96 meV
Temperature: 300 K
Thermal energy kT: 25.85 meV
Band-edge fluctuation over kT: 0.114
```
